# Why rms height and correlation length do not fix roughness scattering: verification in Python

```python
# Result under test: surfaces with equal rms height and correlation length can
# have vastly different first-order scattering at large momentum transfer q:
#   S_exp/S_gauss = 2 exp(x^2/4) / (1+x^2)^(3/2),   x = q*xi.
# S(q) = 2D Fourier transform of the height correlation C(r), in nm^4.
# rms = rms height, xi = correlation length, L = film thickness (all nm),
# kF = Fermi wave number (1/nm), kz = wave number normal to the film.
# The program also tests where this contrast ceases to describe a real film.
import numpy as np
import mpmath as mp
from scipy.constants import hbar, m_e, e, k as k_B
from scipy.optimize import brentq
from scipy.special import j0

lattice, L, xi, rms, mfp = 0.361, 10.0, 1.0, 0.02, 40.0
density = 4 / lattice**3
kF = (3 * np.pi**2 * density) ** (1 / 3)
kz_low = np.pi / L
q_back = 2 * np.sqrt(kF**2 - kz_low**2)
hbar_m = hbar / m_e * 1e18          # nm^2/s
EF = (hbar * kF * 1e9) ** 2 / (2 * m_e) / e


def spec_gauss(q, length=xi):
    return np.pi * rms**2 * length**2 * np.exp(-(q * length) ** 2 / 4)


def spec_exp(q, length=xi):
    return 2 * np.pi * rms**2 * length**2 / (1 + (q * length) ** 2) ** 1.5


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# --- Gaussian spectrum from a Cartesian Fourier sum with 130 digits
mp.mp.dps = 130
step = mp.mpf(1) / 20
pts = [j * step for j in range(-400, 401)]
sum_x = step * mp.fsum(mp.cos(mp.mpf(q_back) * x) * mp.exp(-x * x / xi**2)
                       for x in pts)
sum_y = step * mp.fsum(mp.exp(-y * y / xi**2) for y in pts)
gauss_direct = float(rms**2 * sum_x * sum_y)
assert close(gauss_direct, spec_gauss(q_back), 1e-9)

# --- exponential and rounded-cusp spectra from the radial transform
nodes, weights = np.polynomial.legendre.leggauss(12)
width = 0.05
r = (np.arange(900)[:, None] * width + width * (nodes + 1) / 2).ravel()
wr = np.tile(weights * width / 2, 900)


def radial_transform(corr, q):
    return 2 * np.pi * np.sum(wr * r * j0(q * r) * corr(r))


exp_direct = radial_transform(lambda d: rms**2 * np.exp(-d / xi), q_back)
assert close(exp_direct, spec_exp(q_back), 1e-7)
ratio_formula = 2 * np.exp((q_back * xi)**2 / 4) / (1 + (q_back * xi)**2)**1.5
assert close(exp_direct / gauss_direct, ratio_formula, 1e-6)
cusp_tail = 2 * np.pi * rms**2 / (xi * q_back**3)
assert close(cusp_tail, exp_direct, 0.01)

rounding = 0.2
kap = 1 / (np.sqrt(xi**2 + rounding**2) - rounding)


def corr_round(d):
    return rms**2 * np.exp(-kap * (np.sqrt(d**2 + rounding**2) - rounding))


Q = np.sqrt(q_back**2 + kap**2)
spec_round = (rms**2 * np.exp(kap * rounding) * 2 * np.pi * kap
              * (1 + rounding * Q) * np.exp(-rounding * Q) / Q**3)
assert close(corr_round(xi), rms**2 / np.e, 1e-12)
assert close(radial_transform(corr_round, q_back), spec_round, 1e-6)

# --- subband coupling: gap in a corrugated film (hbar = m = thickness = 1)
h0, Qg = 1e-3, 4.0
k_in = (3 * np.pi**2 + Qg**2) / (2 * Qg)
E0 = (k_in**2 + np.pi**2) / 2
theta = 2 * np.pi * np.arange(64) / 64
orders = np.arange(-4, 5)


def film_det(E):
    M = np.empty((9, 9))
    for c, j in enumerate(orders):
        kap_j = np.sqrt(complex(2 * E - (k_in + j * Qg) ** 2))
        f = (np.sin(kap_j * (1 + h0 * np.cos(theta))) / kap_j).real
        f = f / np.cosh(abs(kap_j.imag))
        for row, l in enumerate(orders):
            M[row, c] = np.mean(f * np.cos((j - l) * theta))
    return np.linalg.det(M) * 1e6


gap = brentq(film_det, E0, E0 + 0.1) - brentq(film_det, E0 - 0.1, E0)
gap_formula = np.pi * (2 * np.pi) * h0
assert close(gap, gap_formula, 0.01)

# --- one-step and two-step amplitudes: hard grating on a half-space
h0g, Qh = 0.01, 0.9
ords = np.arange(-5, 6)
kzs = np.sqrt((1 - (Qh + ords * Qh) ** 2).astype(complex))
hx = h0g * np.cos(theta)
A = np.exp(1j * np.outer(theta, ords)) * np.exp(1j * np.outer(hx, kzs))
kz0 = np.sqrt(1 - Qh**2)
R = np.linalg.lstsq(A, -np.exp(-1j * kz0 * hx), rcond=None)[0]
one_step = 2j * kz0 * (h0g / 2)
two_step = 2 * kz0 * 1.0 * (h0g / 2) ** 2
assert close(R[4], one_step, 0.01) and close(R[3], two_step, 0.01)


# --- mean two-step intensity over one-step intensity at exact reversal
def two_step_ratio(spec):
    dk = 0.1
    g = np.arange(-3 * kF, 3 * kF, dk) + dk / 2
    X, Y = np.meshgrid(g, g)
    s = (spec(np.hypot(X - q_back / 2, Y)) * spec(np.hypot(X + q_back / 2, Y)))
    total = np.sum(np.abs(kF**2 - X**2 - Y**2) * s) * dk**2 / (2 * np.pi)**2
    return 2 * total / spec(q_back)


two_gauss = two_step_ratio(spec_gauss)
two_exp = two_step_ratio(spec_exp)
two_formula = rms**2 * (kF**2 - 2 / xi**2) * np.exp((q_back * xi)**2 / 8)
assert close(two_gauss, two_formula, 1e-5)

# --- heights constant over square atomic columns of Cu(001)
a = lattice / np.sqrt(2)
G = 2 * np.pi / a
idx = np.arange(-160, 161) * a
RX, RY = np.meshgrid(idx, idx)
RR = np.hypot(RX, RY)
corr_g = rms**2 * np.exp(-(RR / xi) ** 2)
corr_e = rms**2 * np.exp(-RR / xi)


def column_factor(qx, qy):
    return (np.sinc(qx * a / (2 * np.pi)) * np.sinc(qy * a / (2 * np.pi)))**2


def stepped(qx, qy, corr):
    return (a**2 * column_factor(qx, qy)
            * np.sum(corr * np.cos(qx * RX + qy * RY)))


q_diag = q_back / np.sqrt(2)
for qx, qy in ((q_back, 0.0), (q_diag, q_diag)):
    folded = sum(spec_gauss(np.hypot(qx + i * G, qy + j * G))
                 for i in range(-4, 5) for j in range(-4, 5))
    assert close(stepped(qx, qy, corr_g), column_factor(qx, qy) * folded, 1e-6)

# random stepped surfaces made by smoothing white noise in real space
rng = np.random.default_rng(7)
N, samples, fine = 48, 3000, 40
c = (np.arange(N) + N // 2) % N - N // 2
kernel = np.exp(-2 * (c[:, None]**2 + c[None, :]**2) * a**2 / xi**2)
kernel *= rms / np.sqrt(np.sum(kernel**2))
noise = rng.standard_normal((samples, N, N))
surf = np.fft.irfft2(np.fft.rfft2(noise) * np.fft.rfft2(kernel), s=(N, N))
q_grid = 2 * np.pi * round(q_back * N * a / (2 * np.pi)) / (N * a)
x_fine = (np.arange(N * fine) + 0.5) * a / fine
profile = np.repeat(surf.sum(axis=1) * a, fine, axis=1)
amp = profile @ np.exp(-1j * q_grid * x_fine) * a / fine
sampled = np.mean(np.abs(amp) ** 2) / (N * a) ** 2
# sampling error is about 2 percent for 3000 surfaces
assert close(sampled, stepped(q_grid, 0.0, corr_g), 0.08)


# --- coupled-subband Boltzmann equation
def rates(thick, spec, n_phi):
    kz = np.arange(1, int(kF * thick / np.pi) + 1) * np.pi / thick
    kp = np.sqrt(kF**2 - kz**2)
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    q2 = (kp[:, None, None]**2 + kp[None, :, None]**2
          - 2 * kp[:, None, None] * kp[None, :, None] * np.cos(phi))
    gam = (hbar_m / (2 * np.pi * thick**2) * spec(np.sqrt(np.maximum(q2, 0)))
           * (kz[:, None]**2 * kz[None, :]**2)[:, :, None])
    return kz, kp, phi, gam


bulk_rate = hbar_m * kF / mfp


def current_sum(thick, spec, n_phi):
    kz, kp, phi, gam = rates(thick, spec, n_phi)
    d = 2 * np.pi / n_phi
    out = gam.sum(axis=(1, 2)) * d
    back_in = (gam * np.cos(phi)).sum(axis=2) * d
    v = hbar_m * kp
    return v @ np.linalg.solve(np.diag(bulk_rate + out) - back_in, v)


def resistivity(total):             # microohm cm
    sigma = (e**2 * m_e / (np.pi * hbar**2) / (L * 1e-9) / 2 * total * 1e-18)
    return 1e8 / sigma


# the same equation with every angle kept as a separate unknown
kz, kp, phi, gam = rates(2.0, spec_exp, 240)
nb, na, d = len(kz), 240, 2 * np.pi / 240
shift = (np.arange(na)[None, :] - np.arange(na)[:, None]) % na
W = gam[:, :, shift].transpose(0, 2, 1, 3).reshape(nb * na, nb * na) * d
drive = (hbar_m * kp[:, None] * np.cos(phi)).ravel()
full = np.linalg.solve(np.diag(bulk_rate + W.sum(axis=1)) - W, drive)
assert close(drive @ full * d / np.pi, current_sum(2.0, spec_exp, 720), 1e-5)

# subband rate against wall-hit frequency times half-space probability
kz, kp, phi, gam_g = rates(L, spec_gauss, 720)
gam_e = rates(L, spec_exp, 720)[3]
dphi = 2 * np.pi / 720
dk = 0.05
g = np.arange(-kF, kF, dk) + dk / 2
X, Y = np.meshgrid(g, g)
kz_out = np.sqrt(np.maximum(kF**2 - X**2 - Y**2, 0))


def diffuse_probability(kz_in, spec):
    k_par = np.sqrt(kF**2 - kz_in**2)
    s = spec(np.hypot(X - k_par, Y))
    return 4 * kz_in * np.sum(kz_out * s) * dk**2 / (2 * np.pi) ** 2


hit_rate = hbar_m * kz[19] / (2 * L)
assert close(gam_g[19].sum() * dphi,
             hit_rate * diffuse_probability(kz[19], spec_gauss), 0.02)


def reversal_share(gam):
    w = gam[0] * (1 - kp[:, None] / kp[0] * np.cos(phi))
    return w[:, np.cos(phi) < -1e-12].sum() / w.sum()


rho_0 = resistivity(np.sum((hbar_m * kp) ** 2) / bulk_rate)
rho_g = resistivity(current_sum(L, spec_gauss, 720))
rho_e = resistivity(current_sum(L, spec_exp, 720))
assert rho_g > rho_0 and rho_e > rho_0
assert 0.1 < (rho_e - rho_0) / (rho_g - rho_0) < 10

# --- sizes of neglected effects
layer = lattice / 2
coverage = (1 - np.sqrt(1 - 4 * (rms / layer) ** 2)) / 2
exponent = (q_back * xi) ** 2 / 4
p_g = max(diffuse_probability(z, spec_gauss) for z in kz)
p_e = max(diffuse_probability(z, spec_exp) for z in kz)
leak = hbar / np.sqrt(2 * m_e * 4.5 * e) * 1e9


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Lattice constant", lattice, "nm")
show("Film thickness", L, "nm")
show("Correlation length", xi, "nm")
show("Rms height", rms, "nm")
show("Bulk mean free path", mfp, "nm")
show("Single-layer island coverage giving this rms", 100 * coverage, "%")
show("Fermi wave number kF", kF, "1/nm")
show("Fermi energy, free electrons", EF, "eV")
show("2kF", 2 * kF, "1/nm", ".5g")
show("Reversal transfer q in lowest subband", q_back, "1/nm", ".5g")
show("q*xi", q_back * xi, "", ".5g")
show("Gaussian exponent (q*xi)^2/4", exponent, "", ".5g")
show("S Gaussian at q", gauss_direct, "nm^4", ".3e")
show("S exponential at q", exp_direct, "nm^4", ".3e")
show("Ratio exponential/Gaussian, xi = 1 nm", ratio_formula, "", ".2e")
for length in (0.3, 0.1):
    show(f"Same ratio, xi = {length} nm",
         spec_exp(q_back, length) / spec_gauss(q_back, length), "", ".3g")
show("Same ratio if Gaussian is exp(-r^2/(2 xi^2)), xi = 1 nm",
     spec_exp(q_back) / spec_gauss(q_back, np.sqrt(2) * xi), "", ".2e")
show("Cusp tail 2 pi rms^2/(xi q^3)", cusp_tail, "nm^4", ".3e")
show("Cusp rounding length", rounding, "nm")
show("S with rounded cusp / S exponential", spec_round / exp_direct)
show("Corrugated-film gap, numerical/formula", gap / gap_formula, "", ".5f")
show("Two-step/one-step intensity, Gaussian", two_gauss, "", ".2e")
show("Two-step/one-step intensity, exponential", two_exp, "", ".2g")
show("Cu(001) surface lattice spacing", a, "nm")
show("Shortest surface reciprocal vector", G, "1/nm")
for name, qx, qy in (("row", q_back, 0.0), ("diagonal", q_diag, q_diag)):
    sg, se = stepped(qx, qy, corr_g), stepped(qx, qy, corr_e)
    show(f"Atomic columns, {name}: S Gaussian", sg, "nm^4", ".3e")
    show(f"Atomic columns, {name}: S exponential", se, "nm^4", ".3e")
    show(f"Atomic columns, {name}: ratio exp/Gauss", se / sg, "", ".3g")
show("Number of occupied subbands", len(kz), "", "d")
show("Direct reversal rate, lowest subband, Gaussian",
     gam_g[0, 0, 360], "1/(s rad)", ".2e")
show("Direct reversal rate, lowest subband, exponential",
     gam_e[0, 0, 360], "1/(s rad)", ".2e")
show("Total surface rate, lowest subband, Gaussian",
     gam_g[0].sum() * dphi, "1/s", ".3e")
show("Total surface rate, lowest subband, exponential",
     gam_e[0].sum() * dphi, "1/s", ".3e")
show("Bulk scattering rate", bulk_rate, "1/s", ".3e")
show("Share of relaxation from angles > 90 deg, Gaussian",
     reversal_share(gam_g), "", ".2e")
show("Share of relaxation from angles > 90 deg, exponential",
     reversal_share(gam_e), "", ".2e")
show("Film resistivity, smooth walls", rho_0, "microohm cm")
show("Film resistivity, Gaussian", rho_g, "microohm cm")
show("Film resistivity, exponential", rho_e, "microohm cm")
show("Added resistivity, exponential/Gaussian",
     (rho_e - rho_0) / (rho_g - rho_0), "", ".3g")
show("Largest diffuse probability, Gaussian", p_g, "", ".3g")
show("Largest diffuse probability, exponential", p_e, "", ".3g")
show("kF times one atomic layer height", kF * layer, "rad", ".3g")
show("kF*rms for a rougher surface of rms 0.3 nm", kF * 0.3, "", ".3g")
show("Gaussian S gain if kF is 5% smaller",
     np.exp(exponent * (1 - 0.95**2)), "times", ".2e")
show("Gaussian S change for energy shift kT at 300 K",
     np.exp(exponent * k_B * 300 / (EF * e)), "times", ".3g")
show("Wave-function decay length, 4.5 eV barrier", leak, "nm", ".2g")
print("every check passed")
```

Output:

```
Lattice constant: 0.361 nm
Film thickness: 10 nm
Correlation length: 1 nm
Rms height: 0.02 nm
Bulk mean free path: 40 nm
Single-layer island coverage giving this rms: 1.243 %
Fermi wave number kF: 13.6 1/nm
Fermi energy, free electrons: 7.051 eV
2kF: 27.207 1/nm
Reversal transfer q in lowest subband: 27.2 1/nm
q*xi: 27.2
Gaussian exponent (q*xi)^2/4: 184.96
S Gaussian at q: 5.925e-84 nm^4
S exponential at q: 1.246e-07 nm^4
Ratio exponential/Gaussian, xi = 1 nm: 2.10e+76
Same ratio, xi = 0.3 nm: 6.1e+04
Same ratio, xi = 0.1 nm: 0.522
Same ratio if Gaussian is exp(-r^2/(2 xi^2)), xi = 1 nm: 2.23e+156
Cusp tail 2 pi rms^2/(xi q^3): 1.249e-07 nm^4
Cusp rounding length: 0.2 nm
S with rounded cusp / S exponential: 0.04327
Corrugated-film gap, numerical/formula: 0.99998
Two-step/one-step intensity, Gaussian: 1.07e+39
Two-step/one-step intensity, exponential: 0.079
Cu(001) surface lattice spacing: 0.2553 nm
Shortest surface reciprocal vector: 24.61 1/nm
Atomic columns, row: S Gaussian: 2.058e-06 nm^4
Atomic columns, row: S exponential: 1.041e-06 nm^4
Atomic columns, row: ratio exp/Gauss: 0.506
Atomic columns, diagonal: S Gaussian: 2.884e-12 nm^4
Atomic columns, diagonal: S exponential: 3.230e-08 nm^4
Atomic columns, diagonal: ratio exp/Gauss: 1.12e+04
Number of occupied subbands: 43
Direct reversal rate, lowest subband, Gaussian: 1.06e-74 1/(s rad)
Direct reversal rate, lowest subband, exponential: 2.24e+02 1/(s rad)
Total surface rate, lowest subband, Gaussian: 2.148e+09 1/s
Total surface rate, lowest subband, exponential: 2.130e+09 1/s
Bulk scattering rate: 3.937e+13 1/s
Share of relaxation from angles > 90 deg, Gaussian: 1.45e-20
Share of relaxation from angles > 90 deg, exponential: 1.57e-01
Film resistivity, smooth walls: 1.672 microohm cm
Film resistivity, Gaussian: 1.676 microohm cm
Film resistivity, exponential: 1.682 microohm cm
Added resistivity, exponential/Gaussian: 2.53
Largest diffuse probability, Gaussian: 0.289
Largest diffuse probability, exponential: 0.26
kF times one atomic layer height: 2.46 rad
kF*rms for a rougher surface of rms 0.3 nm: 4.08
Gaussian S gain if kF is 5% smaller: 6.79e+07 times
Gaussian S change for energy shift kT at 300 K: 1.97 times
Wave-function decay length, 4.5 eV barrier: 0.092 nm
every check passed
```
